# Referee comment: local potentials for core-valence exchange in GW: verification in Python

```python
"""Core-valence exchange in a free Ag atom: Fock operator against LDA potential.

Result under test: for a valence level v the error
    Delta_v = <v|Sigma_x^core|v> - <v|v_x[n] - v_x[n_val]|v>
depends on the level, so it does not cancel from level spacings.
Sigma_x^core : Fock exchange with the closed core shells (nonlocal)
n, n_val     : total and valence electron density; v_x: LDA exchange potential
u(r)         : radial orbital, phi = u(r) Y_lm / r, integral of u^2 = 1
Nonrelativistic, spin-restricted LDA; Hartree atomic units.
The radial equation is solved with spectral elements (Gauss-Lobatto nodes).
"""
from types import SimpleNamespace
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z = 47
BOX = 60.0
OCCUPATION = {0: [2, 2, 2, 2, 1], 1: [6, 6, 6], 2: [10, 10]}
LEVELS = {"5s": (0, 4), "5p": (1, 3), "4d": (2, 1)}
# number of core shells for l = 0, 1, 2
CORES = {"large core (4d in core)": (4, 3, 2),
         "small core (4d in valence)": (4, 3, 1)}


def make_grid(order):
    """Nodes, weights, stiffness matrix and multipole kernels k = 0..4."""
    edges = np.concatenate([[0.0], np.geomspace(0.05, BOX, 17)])
    leg = Legendre.basis(order)
    x = np.concatenate([[-1.0], np.sort(leg.deriv().roots().real), [1.0]])
    val = leg(x)
    w = 2 / (order * (order + 1) * val**2)
    deriv = val[:, None] / val / (x[:, None] - x + np.eye(order + 1))
    np.fill_diagonal(deriv, 0.0)
    deriv[0, 0] = -order * (order + 1) / 4
    deriv[-1, -1] = order * (order + 1) / 4
    local = deriv.T @ (w[:, None] * deriv)
    size = (len(edges) - 1) * order + 1
    r, m, stiff = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for i in range(len(edges) - 1):
        h = edges[i + 1] - edges[i]
        s = slice(i * order, (i + 1) * order + 1)
        r[s] = edges[i] + h * (x + 1) / 2
        m[s] += w * h / 2
        stiff[s, s] += local * 2 / h
    r, m, stiff = r[1:-1], m[1:-1], stiff[1:-1, 1:-1]
    kernels = []
    for k in range(5):
        green = np.linalg.inv(stiff + np.diag(k * (k + 1) * m / r**2))
        edge_term = np.outer((r / BOX)**k, (r / BOX)**k) / BOX
        kernels.append((2 * k + 1) * green / np.outer(r, r) + edge_term)
    return SimpleNamespace(r=r, m=m, stiff=stiff, kernels=kernels)


def hamiltonian(g, l, v_electron):
    root = np.sqrt(g.m)
    diagonal = l * (l + 1) / (2 * g.r**2) - Z / g.r + v_electron
    return 0.5 * g.stiff / np.outer(root, root) + np.diag(diagonal)


def lowest(matrix, count):
    return eigh(matrix, subset_by_index=[0, count - 1])


def lda(n):
    """Exchange potential, correlation potential, energies per electron."""
    n = np.maximum(n, 1e-30)
    vx = -(3 * n / np.pi)**(1 / 3)
    rs = (3 / (4 * np.pi * n))**(1 / 3)
    a, a1 = 0.031091, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    s = np.sqrt(rs)
    q0 = -2 * a * (1 + a1 * rs)
    q1 = 2 * a * (b1 * s + b2 * rs + b3 * rs * s + b4 * rs**2)
    dq1 = a * (b1 / s + 2 * b2 + 3 * b3 * s + 4 * b4 * rs)
    log = np.log1p(1 / q1)
    ec = q0 * log
    dec = -2 * a * a1 * log - q0 * dq1 / (q1**2 + q1)
    return vx, ec - rs * dec / 3, 0.75 * vx, ec


def solve_atom(order):
    """Self-consistent LDA atom with Anderson mixing of the potential."""
    g = make_grid(order)
    screen = 1 + (Z - 1) / (1 + 0.606 * Z**(1 / 3) * g.r)**2
    v = (Z - screen) / g.r
    inputs, residuals = [], []
    for step in range(120):
        e, u = {}, {}
        radial_density = np.zeros_like(g.r)
        for l, occ in OCCUPATION.items():
            e[l], c = lowest(hamiltonian(g, l, v), 5 if l == 0 else 4)
            u[l] = (c / np.sqrt(g.m)[:, None]).T
            for i, f in enumerate(occ):
                radial_density += f * u[l][i]**2
        n = radial_density / (4 * np.pi * g.r**2)
        vx, vc, ex, ec = lda(n)
        v_hartree = g.kernels[0] @ (g.m * radial_density)
        res = v_hartree + vx + vc - v
        if np.max(abs(res)) < 1e-6:
            break
        inputs, residuals = (inputs + [v])[-6:], (residuals + [res])[-6:]
        new = v + 0.3 * res
        if step >= 8:
            d_res = np.array([res - q for q in residuals[:-1]]).T
            d_in = np.array([v - q for q in inputs[:-1]]).T
            coef = np.linalg.lstsq(d_res, res, rcond=1e-10)[0]
            new = new - (d_in + 0.3 * d_res) @ coef
        v = new
    assert np.max(abs(res)) < 1e-6, "self-consistency not reached"
    weight = g.m * radial_density
    band = sum(f * e[l][i] for l, occ in OCCUPATION.items()
               for i, f in enumerate(occ))
    kinetic = band - weight @ (v - Z / g.r)
    coulomb = weight @ (-Z / g.r + 0.5 * v_hartree)
    pressure = 3 * weight @ (vx + vc - ex - ec)
    virial = (2 * kinetic + coulomb + pressure) / kinetic
    total = kinetic + coulomb + weight @ (ex + ec)
    return SimpleNamespace(g=g, e=e, u=u, v=v, n=n, virial=virial,
                           total=total)


def angular_weight(lc, k, lv):
    """Squared 3j symbol (lc k lv; 0 0 0) as a Legendre triple integral."""
    x, w = leggauss(12)
    p = Legendre.basis
    return 0.5 * np.sum(w * p(lc)(x) * p(k)(x) * p(lv)(x))


def fock_kernel(g, shells, lv):
    """Exchange kernel of closed shells [(l, u), ...] in channel lv."""
    out = np.zeros_like(g.stiff)
    for lc, uc in shells:
        for k in range(abs(lc - lv), lc + lv + 1, 2):
            factor = (2 * lc + 1) * angular_weight(lc, k, lv)
            out -= factor * np.outer(uc, uc) * g.kernels[k]
    return out


def expect(g, kernel, u):
    return (g.m * u) @ kernel @ (g.m * u)


def core_shells(atom, counts):
    return [(l, atom.u[l][i]) for l in range(3) for i in range(counts[l])]


def local_potentials(atom, counts):
    """v_x[n]-v_x[n_val], v_xc[n]-v_xc[n_val], v_x[n_core]."""
    core = sum(2 * (2 * l + 1) * u**2 for l, u in core_shells(atom, counts))
    valence = sum(f * atom.u[l][i]**2 for l, occ in OCCUPATION.items()
                  for i, f in enumerate(occ) if i >= counts[l])
    area = 4 * np.pi * atom.g.r**2
    x_all, c_all = lda(atom.n)[:2]
    x_val, c_val = lda(valence / area)[:2]
    w_x = x_all - x_val
    return w_x, w_x + c_all - c_val, lda(core / area)[0]


def compare(atom, counts, names):
    g, shells = atom.g, core_shells(atom, counts)
    potentials = local_potentials(atom, counts)
    table = {}
    for name in names:
        l, i = LEVELS[name]
        u = atom.u[l][i]
        fock = expect(g, fock_kernel(g, shells, l), u)
        table[name] = [fock] + [g.m @ (u**2 * w) for w in potentials]
    return table


# --- LDA formulas against libxc
sample = np.geomspace(1e-4, 1e3, 30)
vx_s, vc_s, ex_s, ec_s = lda(sample)
exc_ref, vxc_ref = libxc.eval_xc("LDA_X,LDA_C_PW", sample, spin=0)[:2]
assert np.allclose(vx_s + vc_s, vxc_ref[0], rtol=1e-5, atol=1e-6)
assert np.allclose(ex_s + ec_s, exc_ref, rtol=1e-5, atol=1e-6)

# --- self-consistent atom on two grids
atom = solve_atom(14)
coarse = solve_atom(11)
g = atom.g
bare = lowest(hamiltonian(g, 0, np.zeros_like(g.r)), 5)[0]
assert np.allclose(bare, -Z**2 / (2 * np.arange(1, 6)**2), atol=1e-5, rtol=0)
assert abs(atom.virial) < 1e-6
assert atom.e[1][3] < 0, "5p must be bound"

# --- radial exchange formula against three-dimensional Gaussian integrals
basis = [[0, [3.0, 1]], [1, [2.0, 1]], [2, [1.5, 1]],
         [0, [0.4, 1]], [1, [0.3, 1]], [2, [0.35, 1]]]
mol = gto.M(atom="He 0 0 0", basis={"He": basis}, verbose=0)
eri = mol.intor("int2e", aosym="s1")
start = mol.ao_loc_nr()
gaussians = []
for b in range(mol.nbas):
    l, a = int(mol.bas_angular(b)), float(mol.bas_exp(b)[0])
    u = g.r**(l + 1) * np.exp(-a * g.r**2)
    u /= np.sqrt(g.m @ u**2)
    gaussians.append((l, a, u, range(start[b], start[b + 1])))
gauss_error = 0.0
for lc, ac, uc, ao_c in gaussians:
    for lv, av, uv, ao_v in gaussians:
        if ac > 1 and av < 1:
            direct = -sum(eri[ao_v[0], c, c, ao_v[0]] for c in ao_c)
            radial = expect(g, fock_kernel(g, [(lc, uc)], lv), uv)
            gauss_error = max(gauss_error, abs(direct - radial))
assert gauss_error < 1e-6

print("Ag atom, 4d10 5s1, nonrelativistic spin-restricted LDA")
print(f"Z = {Z}, box radius = {BOX:.0f} bohr, grid points = {len(g.r)}")
print(f"total energy = {atom.total:.4f} Ha")
print(f"virial defect / kinetic energy = {atom.virial:.1e}")
print(f"largest error against 3D Gaussian integrals = {gauss_error:.1e} Ha")
for name, (l, i) in LEVELS.items():
    radius = g.m @ (g.r * atom.u[l][i]**2)
    print(f"{name}: energy = {atom.e[l][i]:.5f} Ha, <r> = {radius:.3f} bohr")

for title, counts in CORES.items():
    names = ["5s", "5p"] + (["4d"] if counts[2] == 1 else [])
    table = compare(atom, counts, names)
    other = compare(coarse, counts, names)
    delta = {q: table[q][0] - table[q][1] for q in names}
    # n_val^(1/3) has cusps at orbital nodes, which limits the quadrature
    grid_error = max(abs(delta[q] - other[q][0] + other[q][1])
                     for q in names)
    assert grid_error < 2e-4
    spread = delta["5p"] - delta["5s"]
    assert abs(spread) > 10 * grid_error
    print(f"-- {title}; energies in Ha")
    for q in names:
        fock, w_x, w_xc, w_lin = table[q]
        print(f"{q}: Fock {fock:.5f}, v_x[n]-v_x[n_val] {w_x:.5f}, "
              f"v_x[n_core] {w_lin:.5f}")
        print(f"    Delta {delta[q]:.5f}, ratio Fock/local {fock / w_x:.3f},"
              f" Delta with v_xc {fock - w_xc:.5f}")
    print(f"Delta(5p)-Delta(5s) = {spread:.5f} Ha"
          f" = {spread * HARTREE_EV:.3f} eV")
    spread_xc = (table["5p"][0] - table["5p"][2]
                 - table["5s"][0] + table["5s"][2])
    print(f"same with v_xc = {spread_xc:.5f} Ha"
          f" = {spread_xc * HARTREE_EV:.3f} eV")
    print(f"grid error of Delta = {grid_error:.1e} Ha")

    # Delta as the slope of the eigenvalue when the operator is exchanged
    w_x = local_potentials(atom, counts)[0]
    root = np.sqrt(g.m)
    for q in ("5s", "5p"):
        l, i = LEVELS[q]
        kernel = fock_kernel(g, core_shells(atom, counts), l)
        change = np.outer(root, root) * kernel - np.diag(w_x)
        h0 = hamiltonian(g, l, atom.v)
        lam = 0.005
        up = lowest(h0 + lam * change, i + 1)[0][i]
        down = lowest(h0 - lam * change, i + 1)[0][i]
        slope = (up - down) / (2 * lam)
        assert abs(slope - delta[q]) < 3e-5
        shift = lowest(h0 + change, i + 1)[0][i] - atom.e[l][i]
        print(f"{q}: eigenvalue slope {slope:.5f} Ha,"
              f" relaxed full shift {shift:.5f} Ha")

# --- which core shells carry the exchange (large core)
counts = CORES["large core (4d in core)"]
print("-- Fock exchange by core shell, large core, Ha")
for q in ("5s", "5p"):
    l, i = LEVELS[q]
    u = atom.u[l][i]
    parts = {}
    for label, lc, ic in (("4s", 0, 3), ("4p", 1, 2), ("4d", 2, 1)):
        kernel = fock_kernel(g, [(lc, atom.u[lc][ic])], l)
        parts[label] = expect(g, kernel, u)
    whole = expect(g, fock_kernel(g, core_shells(atom, counts), l), u)
    parts["deeper"] = whole - sum(parts.values())
    print(f"{q}: " + ", ".join(f"{a} {b:.5f}" for a, b in parts.items()))

# --- one radial function, three angular momenta
# It is made orthogonal to every core radial function, so that no channel
# contains a core admixture.
root = np.sqrt(g.m)
core_matrix = np.array([root * u for _, u in core_shells(atom, counts)]).T
q_basis = np.linalg.qr(core_matrix)[0]
trial = root * atom.u[1][3]
trial = trial - q_basis @ (q_basis.T @ trial)
kept = trial @ trial
trial = trial / np.sqrt(kept) / root
w_x = local_potentials(atom, counts)[0]
by_l = [expect(g, fock_kernel(g, core_shells(atom, counts), l), trial)
        for l in range(3)]
assert max(by_l) - min(by_l) > 1e-4
print("-- one radial function (5p with core parts removed), large core")
print(f"squared norm kept = {kept:.4f}; local value for every l ="
      f" {g.m @ (trial**2 * w_x):.5f} Ha")
print("Fock value for l = 0, 1, 2: "
      + ", ".join(f"{x:.5f}" for x in by_l) + " Ha")
print("PASS")
```

Running it gives:

```
Ag atom, 4d10 5s1, nonrelativistic spin-restricted LDA
Z = 47, box radius = 60 bohr, grid points = 237
total energy = -5195.0117 Ha
virial defect / kinetic energy = -2.4e-10
largest error against 3D Gaussian integrals = 6.9e-14 Ha
5s: energy = -0.15745 Ha, <r> = 3.272 bohr
5p: energy = -0.03218 Ha, <r> = 5.089 bohr
4d: energy = -0.29858 Ha, <r> = 1.404 bohr
-- large core (4d in core); energies in Ha
5s: Fock -0.10058, v_x[n]-v_x[n_val] -0.13406, v_x[n_core] -0.23849
    Delta 0.03348, ratio Fock/local 0.750, Delta with v_xc 0.04233
5p: Fock -0.03554, v_x[n]-v_x[n_val] -0.04712, v_x[n_core] -0.10451
    Delta 0.01157, ratio Fock/local 0.754, Delta with v_xc 0.01512
Delta(5p)-Delta(5s) = -0.02191 Ha = -0.596 eV
same with v_xc = -0.02722 Ha = -0.741 eV
grid error of Delta = 1.2e-06 Ha
5s: eigenvalue slope 0.03348 Ha, relaxed full shift 0.03048 Ha
5p: eigenvalue slope 0.01157 Ha, relaxed full shift 0.00990 Ha
-- small core (4d in valence); energies in Ha
5s: Fock -0.04988, v_x[n]-v_x[n_val] -0.03550, v_x[n_core] -0.12498
    Delta -0.01439, ratio Fock/local 1.405, Delta with v_xc -0.01359
5p: Fock -0.01619, v_x[n]-v_x[n_val] -0.01179, v_x[n_core] -0.04272
    Delta -0.00440, ratio Fock/local 1.373, Delta with v_xc -0.00415
4d: Fock -0.48222, v_x[n]-v_x[n_val] -0.30114, v_x[n_core] -0.78372
    Delta -0.18108, ratio Fock/local 1.601, Delta with v_xc -0.17496
Delta(5p)-Delta(5s) = 0.00999 Ha = 0.272 eV
same with v_xc = 0.00945 Ha = 0.257 eV
grid error of Delta = 1.8e-07 Ha
5s: eigenvalue slope -0.01439 Ha, relaxed full shift -0.01380 Ha
5p: eigenvalue slope -0.00440 Ha, relaxed full shift -0.00372 Ha
-- Fock exchange by core shell, large core, Ha
5s: 4s -0.01117, 4p -0.01668, 4d -0.05070, deeper -0.02203
5p: 4s -0.00202, 4p -0.00696, 4d -0.01936, deeper -0.00720
-- one radial function (5p with core parts removed), large core
squared norm kept = 0.4111; local value for every l = -0.21929 Ha
Fock value for l = 0, 1, 2: -0.08230, -0.05185, -0.03680 Ha
PASS
```
